# Spin-Orbit Splitting and Area Ratios of a Core-Hole Doublet

## A single p electron

Consider one electron in a p orbital, with spin-orbit energy $\zeta\,\mathbf l\cdot\mathbf s$. Here $\mathbf l$ and $\mathbf s$ are the orbital and spin angular momenta in units of $\hbar$, so $\mathbf l\cdot\mathbf s$ is a pure number and $\zeta>0$ is an energy. There are six states $|m,\uparrow\rangle$, $|m,\downarrow\rangle$ with $m=1,0,-1$.

The interaction conserves the total projection $m+m_s$. The state $|1,\uparrow\rangle$ is the only one with projection $3/2$, so it is an eigenstate, and $\mathbf l\cdot\mathbf s$ has the value $1\cdot\tfrac12=\tfrac12$ there. The same holds for $|-1,\downarrow\rangle$, with value $(-1)(-\tfrac12)=\tfrac12$. Projection $1/2$ is shared by $|0,\uparrow\rangle$ and $|1,\downarrow\rangle$. In this pair the matrix of $\mathbf l\cdot\mathbf s$, derived for every $l$ in Lemma 1, is

$$\begin{pmatrix}0&1/\sqrt2\\1/\sqrt2&-1/2\end{pmatrix}.$$

Its eigenvalues satisfy $\lambda(\lambda+\tfrac12)-\tfrac12=0$, or $(\lambda-\tfrac12)(\lambda+1)=0$. They are $\tfrac12$ and $-1$. Projection $-1/2$ gives the mirror image of this matrix and the same two eigenvalues.

In total, four states lie at $\zeta/2$ and two at $-\zeta$. The gap is $3\zeta/2$ and the populations of the full shell are $2:4=1:2$. These are the splitting and area ratio of a p doublet. Two questions remain: what happens to the energies when the object is a hole, and why a count of states should give a ratio of areas.

## Assumptions and theorem

For an electron with potential energy $V(r)$, the leading relativistic correction that couples spin to orbit is taken as given:

$$\frac{\hbar^2}{2m_e^2c^2}\,\frac1r\frac{dV}{dr}\,\mathbf l\cdot\mathbf s .$$

Its average over the radial function of the subshell defines $\zeta$. This is the leading order only. For a hydrogen-like ion the exact Dirac 2p splitting exceeds $\tfrac32\zeta$ by about 1% at $Z=20$, 9% at $Z=50$ and 28% at $Z=80$; for 3d the excess over $\tfrac52\zeta$ is 0.4%, 2% and 6%. For deep levels of heavy atoms, a $\zeta$ read from a splitting is therefore an effective parameter. A core electron is attracted to the nucleus, so $dV/dr>0$ and $\zeta>0$.

**Assumption 1 (the ion).** A subshell with $l\ge1$ is full before emission and lacks one electron afterwards. All its orbitals share one radial function and one $\zeta$. Apart from the spin-orbit term, every position of the hole within the subshell gives the same ion energy. In particular, the hole is not coupled to an open valence shell.

**Assumption 2 (the emission).** The photon removes one electron from orbital $m$ without changing its spin. The amplitude $A_m$ contains the light polarization, the emission direction, the radial integrals and any common factor from the other electrons. It is the same for both lines, and no spin-orbit force acts on the outgoing electron.

**Assumption 3 (the detection).** Electrons of both spins are counted equally, and the area of a line includes all ion states of its level.

**Theorem.** Let $E_0$ be the binding energy for $\zeta=0$. Under Assumption 1 the ion has two levels, with binding energies

$$E_{l+1/2}=E_0-\frac{l}{2}\zeta,\qquad E_{l-1/2}=E_0+\frac{l+1}{2}\zeta,$$

so that

$$\Delta=E_{l-1/2}-E_{l+1/2}=\frac{2l+1}{2}\,\zeta .$$

If Assumptions 2 and 3 also hold, the line areas obey

$$I_{l-1/2}:I_{l+1/2}=l:(l+1),$$

for every polarization and every emission direction in which the lines have intensity. This is $1:2$, $2:3$ and $3:4$ for p, d and f.

## Lemma 1: the eigenvalues of $\mathbf l\cdot\mathbf s$

**Lemma 1.** In the $2(2l+1)$ one-electron states, $\mathbf l\cdot\mathbf s$ has the eigenvalue $\lambda_+=l/2$ in $2l+2$ states with $j=l+\tfrac12$, and $\lambda_-=-(l+1)/2$ in $2l$ states with $j=l-\tfrac12$.

**Proof.** Define $l_\pm=l_x\pm il_y$ and $s_\pm=s_x\pm is_y$. In the sum $l_+s_-+l_-s_+$ the mixed products $l_xs_y$ and $l_ys_x$ cancel, which leaves $2(l_xs_x+l_ys_y)$. Therefore

$$\mathbf l\cdot\mathbf s=l_zs_z+\tfrac12(l_+s_-+l_-s_+).$$

The second term raises one projection by one and lowers the other by one. It thus connects $|m,\uparrow\rangle$ with $|m+1,\downarrow\rangle$ and with no other state. For $m=-l,\dots,l-1$ this gives $2l$ separate pairs. Two states have no partner: $|l,\uparrow\rangle$ and $|-l,\downarrow\rangle$.

Within a pair, $l_zs_z$ gives the diagonal elements $m/2$ and $-(m+1)/2$. For the off-diagonal element, use $s_-|\uparrow\rangle=|\downarrow\rangle$ and

$$l_+|m\rangle=\sqrt{l(l+1)-m(m+1)}\;|m+1\rangle .$$

The matrix of the pair is

$$\begin{pmatrix}\dfrac m2&\dfrac c2\\[2mm]\dfrac c2&-\dfrac{m+1}2\end{pmatrix},\qquad c^2=l(l+1)-m(m+1).$$

For $l=1$, $m=0$ we have $c=\sqrt2$, which is the matrix of the opening section.

The trace is $\tfrac m2-\tfrac{m+1}2=-\tfrac12$. The determinant is

$$-\frac{m(m+1)}4-\frac{l(l+1)-m(m+1)}4=-\frac{l(l+1)}4 .$$

Neither depends on $m$, so all pairs have the same two eigenvalues. The characteristic equation, $\lambda^2-(\text{trace})\lambda+\text{determinant}=0$, reads

$$\lambda^2+\frac\lambda2-\frac{l(l+1)}4=\left(\lambda-\frac l2\right)\left(\lambda+\frac{l+1}2\right)=0 .$$

The two unpaired states have $\lambda=l\cdot\tfrac12=(-l)(-\tfrac12)=l/2$. Hence $\lambda_+$ occurs $2l+2$ times and $\lambda_-$ occurs $2l$ times.

To find $j$, square $\mathbf j=\mathbf l+\mathbf s$. Since $\mathbf l$ and $\mathbf s$ commute, $\mathbf j^2=\mathbf l^2+\mathbf s^2+2\,\mathbf l\cdot\mathbf s$, and so

$$j(j+1)=l(l+1)+\tfrac34+2\lambda .$$

For $\lambda_+$ the right side is $l^2+2l+\tfrac34=(l+\tfrac12)(l+\tfrac32)$, which means $j=l+\tfrac12$. For $\lambda_-$ it is $l^2-\tfrac14=(l-\tfrac12)(l+\tfrac12)$, which means $j=l-\tfrac12$. ∎

**Remark.** The weighted sum of the eigenvalues vanishes: $(2l+2)\tfrac l2-2l\,\tfrac{l+1}2=0$. A full subshell with one fixed radial function therefore has no net energy from this term. This is a first-order statement: in a real atom the term also mixes in other radial functions, which lowers the energy of a closed-shell atom at second order. For $l=0$ there are no pairs, both states have $\lambda=0$, and an s level is not split.

## Lemma 2: from an electron to a hole

Let $r$ stand for a pair $(m,\sigma)$ of orbital and spin labels. The operator $a_r$ removes an electron from state $r$ and $a_r^\dagger$ adds one. They obey $a_p^\dagger a_r+a_ra_p^\dagger=\delta_{pr}$ and $a_qa_r=-a_ra_q$. Let $|F\rangle$ be the full subshell. For a one-electron state $u$ with components $u_r$, the state with a hole in $u$ is

$$a_u|F\rangle,\qquad a_u=\sum_r u_r^*a_r .$$

**Lemma 2.** Let $b$ be a Hermitian one-electron operator with zero trace, and $B=\sum_{pq}b_{pq}a_p^\dagger a_q$ its sum over all electrons. Then

$$B\,a_u|F\rangle=-a_{bu}|F\rangle .$$

**Proof.** First, $B|F\rangle=0$. A term with $p\ne q$ would put a second electron into the filled state $p$, which is impossible, and the terms with $p=q$ add up to the trace of $b$.

Next, exchange $a_q$ and $a_r$ in the first product of the commutator:

$$a_p^\dagger a_qa_r-a_ra_p^\dagger a_q=-(a_p^\dagger a_r+a_ra_p^\dagger)a_q=-\delta_{pr}a_q .$$

Multiplying by $b_{pq}$ and summing gives $Ba_r-a_rB=-\sum_qb_{rq}a_q$. Acting on $|F\rangle$, where $B$ gives zero,

$$B\,a_u|F\rangle=-\sum_q\Big(\sum_ru_r^*b_{rq}\Big)a_q|F\rangle .$$

Because $b$ is Hermitian, $b_{rq}=b_{qr}^*$, and the bracket equals $(bu)_q^*$. The sum is then $a_{bu}$ by definition. ∎

**Proof of the energy part of the theorem.** Take $b=\zeta\,\mathbf l\cdot\mathbf s$, whose trace is zero by the remark above. If $u$ is an eigenstate with eigenvalue $\zeta\lambda$, the ion state $a_u|F\rangle$ has spin-orbit energy $-\zeta\lambda$.

The label $j$ survives the change from electron to hole. Each component of $\mathbf j$ has zero trace, since its eigenvalues come in pairs of opposite sign. Applying Lemma 2 twice with the same component gives two minus signs, so the total $\mathbf J^2$ acts as $\mathbf J^2a_u|F\rangle=a_{\mathbf j^2u}|F\rangle=j(j+1)\,a_u|F\rangle$.

The binding energy is the energy of the ion minus that of the initial system. The full subshell contributes no spin-orbit energy to the latter, hence $E_j=E_0-\zeta\lambda$. Inserting $\lambda_\pm$ gives the two stated energies, and their difference is

$$\Delta=\zeta\left(\frac{l+1}2+\frac l2\right)=\frac{2l+1}2\,\zeta .\qquad∎$$

**Remark.** The minus sign has a direct meaning. Spin-orbit coupling raises an electron with $j=l+\tfrac12$, so less energy is needed to remove it. An electron with $j=l-\tfrac12$ is lowered and costs more. The order of the ion levels is the reverse of the order of the electron levels, while the gap is the same.

## Lemma 3: the sum over spin

**Lemma 3.** The projectors on the one-electron states with $j=l\pm\tfrac12$ are

$$P_+=\frac{l+1+2\,\mathbf l\cdot\mathbf s}{2l+1},\qquad P_-=\frac{l-2\,\mathbf l\cdot\mathbf s}{2l+1}.$$

Their traces over spin alone are $(2l+2)/(2l+1)$ and $2l/(2l+1)$, each times the identity in the orbital states.

**Proof.** Replace $2\,\mathbf l\cdot\mathbf s$ by its eigenvalues $2\lambda_+=l$ and $2\lambda_-=-(l+1)$. Then $P_+$ takes the values $1$ and $0$, and $P_-$ takes the values $0$ and $1$, as projectors must. In the trace over spin, each component of $\mathbf s$ contributes $\tfrac12-\tfrac12=0$, so the term $\mathbf l\cdot\mathbf s$ drops out. The constants are multiplied by $2$, the number of spin states. ∎

**Proof of the area part of the theorem.** Emission of an electron with spin $\sigma$ acts on the full subshell as $T_\sigma=\sum_mA_ma_{m\sigma}$. The amplitude to leave the hole in $u$ is

$$\langle F|a_u^\dagger T_\sigma|F\rangle=\sum_mA_mu_{m\sigma},$$

because $\langle F|a_r^\dagger a_{r'}|F\rangle=\delta_{rr'}$ in a full subshell. By the golden rule, the area is proportional to the squared modulus, summed over the orthonormal states $u$ of the level and over $\sigma$:

$$I_j=\sum_\sigma\sum_{m,m'}A_mA_{m'}^*\sum_{u\in j}u_{m\sigma}u_{m'\sigma}^* .$$

The sum over $u$ is the matrix element $(P_j)_{m\sigma,m'\sigma}$ of the projector. Summing it over $\sigma$ is the spin trace of Lemma 3, which is diagonal in $m$. Since $2j+1$ equals $2l+2$ or $2l$ for the two levels,

$$I_j=\frac{2j+1}{2l+1}\sum_m|A_m|^2 .$$

The same sum appears in both areas and cancels from their ratio, leaving $2l:(2l+2)=l:(l+1)$. ∎

**Remark.** The amplitudes $A_m$ may favour some orbitals strongly, so the hole states within one level need not be equally populated. The ratio is nevertheless that of the numbers of states, because the sum over spin removes the one term that links the level to the orbital orientation. No average over directions is needed.

## Worked example

Take the round model parameters $\zeta=4$ eV and $E_0=400$ eV for all three values of $l$, so that the effect of $l$ stands alone. For the p shell,

$$E_{3/2}=400-\tfrac12\cdot4=398\ \text{eV},\qquad E_{1/2}=400+\tfrac22\cdot4=404\ \text{eV}.$$

For the d shell the shifts are $-\tfrac22\cdot4=-4$ eV and $+\tfrac32\cdot4=+6$ eV. For the f shell they are $-\tfrac32\cdot4=-6$ eV and $+\tfrac42\cdot4=+8$ eV.

| Shell | $E_{l+1/2}$ (eV) | $E_{l-1/2}$ (eV) | $\Delta$ (eV) | Area ratio |
|---|---|---|---|---|
| p | 398 | 404 | 6 | 1:2 |
| d | 396 | 406 | 10 | 2:3 |
| f | 394 | 408 | 14 | 3:4 |

The area ratio is written with $j=l-\tfrac12$ first. With growing $l$ at fixed $\zeta$ the splitting increases and the ratio $l/(l+1)$ approaches one.

The argument can be run backwards. A d doublet at 396 and 406 eV gives $\zeta=2\Delta/(2l+1)=2\cdot10/5=4$ eV. The centre $E_0$ is the mean weighted by area, not the midpoint:

$$\frac{2\cdot406+3\cdot396}{5}=400\ \text{eV}.$$

This works for every $l$, because the weighted shifts $l\cdot\tfrac{l+1}2\zeta$ and $-(l+1)\cdot\tfrac l2\zeta$ cancel. The weights must be the statistical ones, $l$ and $l+1$. Measured areas serve only when they have this ratio: weighting the p doublet with an area ratio of 0.39 would give $(0.39\cdot404+398)/1.39=399.68$ eV instead of 400 eV.

## Remarks on areas, heights and conditions

**Areas and heights.** Suppose each line is a Lorentzian of area $S$ and full width at half maximum $w$. Its height is $2S/(\pi w)$, so for well-separated lines

$$\frac{\text{height}_{l-1/2}}{\text{height}_{l+1/2}}=\frac l{l+1}\,\frac{w_{l+1/2}}{w_{l-1/2}} .$$

In the p doublet above, let the $j=\tfrac12$ line have a width of 1.0 eV and the $j=\tfrac32$ line 0.5 eV. The height ratio is then $\tfrac12\cdot0.5/1.0=0.25$, although the area ratio is still $0.5$. Adding the two curves on a fine energy grid and reading off the maxima gives 0.251. The small excess comes from the overlapping tails. At a distance of 6 eV the stronger line has fallen to $0.25^2/(6^2+0.25^2)\approx0.0017$ of its height. This raises the weaker peak from 0.25 to about 0.252, in units of the height of the stronger line. The tail of the weaker line adds a similar 0.0017 to the stronger peak, which is a smaller fraction of it.

**Selected spin.** If only spin up along $z$ is detected, Assumption 3 fails. The spin-up diagonal element of $2\,\mathbf l\cdot\mathbf s$ is $l_z$, since $s_x$ and $s_y$ have no diagonal elements and $2s_z=1$. The projectors then give

$$\frac{I_{l-1/2}^{\uparrow}}{I_{l+1/2}^{\uparrow}}=\frac{l-\langle l_z\rangle}{l+1+\langle l_z\rangle},\qquad\langle l_z\rangle=\frac{\sum_mm|A_m|^2}{\sum_m|A_m|^2}.$$

Circularly polarized light can make $\langle l_z\rangle$ nonzero. Linearly polarized light can do so too, when the electron is detected at an oblique angle to the polarization, $z$ is normal to the plane of the two directions, and the outgoing waves $l-1$ and $l+1$ differ in phase. If $\langle l_z\rangle=0.35$ in a p shell, the ratio is $0.65/2.35=0.28$ instead of $0.5$. In the limit $\langle l_z\rangle=l$ it is zero: the electrons come from $|l,\uparrow\rangle$, which belongs entirely to $j=l+\tfrac12$. For spin down the sign of $\langle l_z\rangle$ is reversed, and adding both spins restores $2l:(2l+2)$.

**Unequal amplitudes.** At a given photon energy the $j=l-\tfrac12$ line has a kinetic energy lower by $\Delta$. Spin-orbit coupling can also make the radial functions of the two levels differ. Both effects give each line its own strength $N_j=\sum_m|A_m^{(j)}|^2$, and the area formula then yields

$$\frac{I_{l-1/2}}{I_{l+1/2}}=\frac l{l+1}\,\frac{N_{l-1/2}}{N_{l+1/2}} .$$

For a p doublet with a strength ratio of 0.78, the area ratio is $0.5\cdot0.78=0.39$. The two strengths are nearly equal when the strength changes little over an energy interval $\Delta$ and the radial functions of the two levels nearly coincide. The statistical ratio requires this near equality, $N_{l-1/2}\approx N_{l+1/2}$. It fails completely for a photon energy between the two binding energies, where the $j=l-\tfrac12$ line cannot be emitted.

**Open valence shell.** If the hole interacts with the spin or orbital momentum of valence electrons, the ion energy contains terms beyond $E_0-\zeta\,\mathbf l\cdot\mathbf s$. The states $a_u|F\rangle$, combined with a fixed valence state, are then in general no longer eigenstates. More than two levels can appear, their energies require a new diagonalization, and the theorem no longer guarantees the ratio $l:(l+1)$. The ratio can still hold for the summed areas of the two groups of lines, as when the hole couples only to a randomly oriented valence spin of fixed length through an exchange that is weak compared with $\Delta$.

Numbers in the example were calculated in double precision.
